**Fano transmission of a direct path and one level, tested by wave matching**

The program tests $\mathcal T=T_b|\varepsilon+q|^2/(\varepsilon^2+1)$, where $T_b$ is the transmission of the direct path, $\varepsilon$ the energy from the dressed level in half-widths and $q$ the Fano parameter, complex in general. Its independent side solves the Schrödinger equation on semi-infinite chains, without using the Fano formula. Over 300 random cases at the band centre, the largest difference in transmission is $1.0\times10^{-15}$. The program also asserts the zero at $E=e_0-V_RV_L^*/W$ for real couplings, where $e_0$ is the level energy, $V_L,V_R$ are its couplings to the leads and $W$ is the direct amplitude; this includes a case away from the band centre. Further assertions cover the peak height, the minimum at nonzero loop phase, and the floors due to temperature, bias and dephasing. For the GaAs-like example, the output shows a peak of about 70 µS and a zero with the level 0.354 meV above the Fermi energy. It also gives a mean-field charging shift of the zero of 0.265 meV, which overstates the true shift about twofold at this charging energy. If charging is left out, a second level 0.5 meV below the first, with opposite coupling sign, removes the zero. This does not carry over to the dot with $U=2$ meV: in mean field its filled lower level lies about 2.2 meV below the first, and the zero survives.

## Verification by program

```python
# RESULT UNDER TEST: a direct path between two one-channel leads, interfering with
# one level, gives T = Tb*|eps+q|^2/(eps^2+1); T has an exact zero at a real energy
# only if VR*conj(VL)/W is real, and then at E = e0 - VR*conj(VL)/W.
# Symbols: e0 level energy; VL, VR level-lead couplings; W direct coupling;
# GL, GR = 2*pi*rho*|V|^2 level widths; w = pi*rho*|W|; phi = arg(VR*conj(VL)/W);
# Tb background transmission; J hopping of the chains that serve as leads
# (end-site density at band centre: pi*rho = 1/J). Energies in meV.
# The independent road is wave matching on semi-infinite chains.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


def scatter(E, core, J, leads):
    """Outgoing amplitudes and level amplitudes for unit waves from each lead."""
    k = np.arccos(-E / (2 * J))
    size = core.shape[0]
    matrix = E * np.eye(size, dtype=complex) - core
    source = np.zeros((size, leads), dtype=complex)
    for n in range(leads):
        matrix[n, n] += J * np.exp(1j * k)
        source[n, n] = 2j * J * np.sin(k)
    psi = np.linalg.solve(matrix, source)
    return psi[:leads] - np.eye(leads), psi[leads:]


def make_core(levels, VL, VR, W, phi=0.0, VP=None):
    """End sites L, R (and probe P if VP is given), then the levels."""
    leads = 2 if VP is None else 3
    H = np.zeros((leads + len(levels),) * 2, dtype=complex)
    H[1, 0] = H[0, 1] = W
    for i, e in enumerate(levels):
        d = leads + i
        H[d, d] = e
        H[0, d] = VL[i]
        H[1, d] = VR[i] * np.exp(1j * phi)
        if VP is not None:
            H[2, d] = VP
        H[d, :leads] = H[:leads, d].conj()
    return H


def fano_parameters(e0, GL, GR, w, phi=0.0):
    G = GL + GR
    alpha = 4 * GL * GR / G**2
    Tb = 4 * w**2 / (1 + w**2)**2
    width = G / (1 + w**2)
    er = e0 - w * np.sqrt(GL * GR) * np.cos(phi) / (1 + w**2)
    q = np.sqrt(alpha) * ((1 - w**2) * np.cos(phi)
                          + 1j * (1 + w**2) * np.sin(phi)) / (2 * w)
    return Tb, width, er, q, alpha


def fano(E, e0, GL, GR, w, phi=0.0):
    Tb, width, er, q, _ = fano_parameters(e0, GL, GR, w, phi)
    eps = 2 * (E - er) / width
    return Tb * abs(eps + q)**2 / (eps**2 + 1)


# ---- general tests with random parameters, at band centre (J = 1)
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(300):
    vl, vr = rng.uniform(0.1, 1.0, 2)
    wd = rng.uniform(0.1, 2.0)
    ph = rng.uniform(-np.pi, np.pi)
    lev = rng.uniform(-2, 2)
    s, d = scatter(0.0, make_core([lev], [vl], [vr], wd, ph), 1.0, 2)
    assert np.allclose(s.conj().T @ s, np.eye(2), atol=1e-10)
    gl, gr = 2 * vl**2, 2 * vr**2
    worst = max(worst, abs(abs(s[1, 0])**2 - fano(0.0, lev, gl, gr, wd, ph)))
    _, wid, er, _, _ = fano_parameters(lev, gl, gr, wd, ph)
    spectral = np.sum(abs(d)**2) / (2 * np.pi * 2.0)
    lorentz = (wid / 2) / np.pi / (er**2 + wid**2 / 4)
    assert abs(spectral - lorentz) < 1e-9 * max(1, lorentz)
assert worst < 1e-10
# zero position away from band centre, and with one coupling absent
s, _ = scatter(0.9, make_core([0.9 + 0.5 * 0.3 / 0.4], [0.5], [0.3], 0.4), 1.0, 2)
assert abs(s[1, 0])**2 < 1e-24
s, _ = scatter(0.9, make_core([0.9], [0.5], [0.0], 0.4), 1.0, 2)
assert abs(s[1, 0])**2 < 1e-24

# ---- worked example: small GaAs dot, rough typical values
GL, GR, w = 0.20, 0.10, 0.20
EF_depth = 7.0
J = EF_depth / 2
VL, VR, W = np.sqrt(GL * J / 2), np.sqrt(GR * J / 2), w * J
meV = 1e-3 * const.e
G0 = 2 * const.e**2 / const.h * 1e6
temperature = 0.100
kT = const.k * temperature / meV


def chain_T(E, e0, phi=0.0):
    return abs(scatter(E, make_core([e0], [VL], [VR], W, phi), J, 2)[0][1, 0])**2


e_zero = VL * VR / W
Tb, width, er_zero, qc, alpha = fano_parameters(e_zero, GL, GR, w)
q = qc.real
shift = er_zero - e_zero
assert chain_T(0.0, e_zero) < 1e-24
peak = minimize_scalar(lambda e: -chain_T(0.0, e), bounds=(-0.3, 0.2),
                       method="bounded", options={"xatol": 1e-9})
T_peak = Tb + alpha * (1 - Tb)
e_peak = -shift - width / (2 * q)
assert abs(-peak.fun - T_peak) < 1e-10 and abs(peak.x - e_peak) < 1e-5

# temperature and bias at the gate setting of the zero
curvature = 4 * Tb / (width**2 * (1 + q**2))


def thermal_T(kt):
    x = np.linspace(-40, 40, 2001)
    weight = 1 / (4 * np.cosh(x / 2)**2)
    values = np.array([chain_T(kt * xi, e_zero) for xi in x])
    return np.sum(weight * values) * (x[1] - x[0])


floor_thermal = thermal_T(kT)
floor_thermal_formula = curvature * np.pi**2 * kT**2 / 3
assert abs(thermal_T(kT / 10) / (floor_thermal_formula / 100) - 1) < 2e-3
assert abs(floor_thermal / floor_thermal_formula - 1) < 0.05
bias = 0.010
nodes, weights = np.polynomial.legendre.leggauss(12)
floor_bias = 0.5 * sum(g * chain_T(bias * x / 2, e_zero)
                       for x, g in zip(nodes, weights))
assert abs(floor_bias / (curvature * bias**2 / 12) - 1) < 0.01

# dephasing: voltage probe on the level, no net current into the probe
tau = 1e-9
gamma = const.hbar / tau / meV
s3, _ = scatter(0.0, make_core([e_zero], [VL], [VR], W,
                               VP=np.sqrt(gamma * J / 2)), J, 3)
P = abs(s3)**2
floor_dephasing = P[1, 0] + P[1, 2] * P[2, 0] / (P[1, 2] + P[2, 0])
FL = (GL + w**2 * GR) / (1 + w**2)**2
FR = (GR + w**2 * GL) / (1 + w**2)**2
assert abs(FL + FR - width) < 1e-12
floor_dephasing_formula = 4 * gamma * FL * FR / (width**3 * (1 + q**2))
assert abs(floor_dephasing / floor_dephasing_formula - 1) < 0.02


# loop phase: minimum over the gate
def phase_minimum(phi):
    found = minimize_scalar(lambda e: chain_T(0.0, e, phi),
                            bounds=(e_zero - 0.3, e_zero + 0.5),
                            method="bounded", options={"xatol": 1e-10})
    qq = fano_parameters(0.0, GL, GR, w, phi)[3]
    a = 1 + abs(qq)**2
    formula = Tb / 2 * (a - np.sqrt(a**2 - 4 * qq.imag**2))
    assert abs(found.fun - formula) < 1e-9
    return found.fun


field, area = 1e-3, 0.05e-12
phi_stray = 2 * np.pi * field * area / (const.h / const.e)
floor_flux = phase_minimum(phi_stray)
floor_quarter = phase_minimum(np.pi / 4)

# finite band: energy scan at fixed gate
scan = np.linspace(-1, 1, 801)
band_error = max(abs(chain_T(E, e_zero) - fano(E, e_zero, GL, GR, w)) for E in scan)

# level occupation per spin at the zero, and mean-field charging shift
cells = 6000
ks = (np.arange(cells) + 0.5) * np.pi / cells
core = make_core([e_zero], [VL], [VR], W)
density = np.array([np.sum(abs(scatter(-2 * J * np.cos(k), core, J, 2)[1])**2)
                    for k in ks]) / (2 * np.pi)
total = density.sum() * np.pi / cells
n_chain = density[:cells // 2].sum() * np.pi / cells
n_zero = 0.5 - np.arctan(q) / np.pi
assert abs(total - 1) < 1e-4
assert abs(n_chain - n_zero) < 0.02
U = 2.0
gate_zero_U = e_zero - U * n_zero
stoner = U * 2 / (np.pi * width * (1 + q**2))


def occupation(other):
    return 0.5 - np.arctan(2 * (gate_zero_U + U * other + shift) / width) / np.pi


up, down = 1.0, 0.0
for _ in range(500):
    up = occupation(down)
    down = occupation(up)
assert stoner < 1 and abs(up - down) < 1e-8 and abs(up - n_zero) < 1e-8

# a second level of equal strength, coupling sign +1 or -1, without charging
spacing = 0.5


def two_level_T(e, gap, sign):
    H = make_core([e, e + gap], [VL, VL], [VR, sign * VR], W)
    return abs(scatter(0.0, H, J, 2)[0][1, 0])**2


moved = {}
for sign in (1, -1):
    b = spacing - e_zero * (1 + sign)
    roots = np.roots([1.0, b, -e_zero * spacing])
    moved[sign] = max(roots.real)
    assert np.all(np.isreal(roots))
    assert two_level_T(moved[sign], spacing, sign) < 1e-20
gates = np.linspace(-1, 1, 2002)
lost_min = min(two_level_T(e, -spacing, -1) for e in gates)
assert lost_min > 0.1

print(f"largest |T_chain - T_Fano|, 300 random cases: {worst:.1e}")
print(f"Gamma_L, Gamma_R: {GL:.2f}, {GR:.2f} meV;  w: {w:.2f}")
print(f"Fermi energy above band bottom: {EF_depth:.1f} meV; chain J: {J:.2f} meV")
print(f"V_L, V_R, W on the chain: {VL:.4f}, {VR:.4f}, {W:.4f} meV")
print(f"coupling symmetry alpha: {alpha:.4f}")
print(f"background T_b: {Tb:.4f};  G_b: {Tb * G0:.2f} uS")
print(f"conductance unit 2e^2/h: {G0:.3f} uS")
print(f"dressed width: {width:.4f} meV;  e_r - e0: {shift:.4f} meV")
print(f"Fano parameter q: {q:.4f}")
print(f"zero at e0 - E_F: {e_zero:.4f} meV; chain T there: {chain_T(0, e_zero):.1e}")
print(f"peak at e0 - E_F: {e_peak:.4f} meV")
print(f"peak T: {T_peak:.4f};  peak G: {T_peak * G0:.2f} uS")
for e in (-1.0, -0.5, -0.2, 0.0, 0.2, 0.5, 1.0):
    t = chain_T(0.0, e)
    print(f"profile, e0 - E_F = {e:5.2f} meV: T = {t:.4f}, G = {t * G0:.2f} uS")
print(f"temperature: {temperature * 1e3:.0f} mK;  kT: {kT:.5f} meV")
print(f"curvature C at the zero: {curvature:.4f} meV^-2")
print(f"thermal floor T, integral: {floor_thermal:.3e}")
print(f"thermal floor T, quadratic formula: {floor_thermal_formula:.3e}")
print(f"thermal floor G: {floor_thermal * G0:.4f} uS")
print(f"bias: {bias * 1e3:.0f} uV;  bias floor T: {floor_bias:.3e}")
print(f"dephasing time: {tau * 1e9:.1f} ns;  gamma: {gamma:.3e} meV")
print(f"F_L, F_R: {FL:.4f}, {FR:.4f} meV")
print(f"dephasing floor T, chain with probe: {floor_dephasing:.3e}")
print(f"dephasing floor T, first-order formula: {floor_dephasing_formula:.3e}")
print(f"stray field: {field * 1e3:.1f} mT; loop area: {area * 1e12:.2f} um^2")
print(f"loop phase: {phi_stray:.4f} rad;  minimum T: {floor_flux:.3e}")
print(f"minimum T at loop phase pi/4: {floor_quarter:.4f}")
print(f"finite band, largest change of T within 1 meV of E_F: {band_error:.4f}")
print(f"occupation per spin at zero, flat band: {n_zero:.4f}; chain: {n_chain:.4f}")
print(f"charging energy U: {U:.1f} meV; mean-field shift U*n: {U * n_zero:.4f} meV")
print(f"bare e0 - E_F at zero with charging: {gate_zero_U:.4f} meV")
print(f"U times level density at E_F (stable below 1): {stoner:.3f}")
print(f"second level spacing: {spacing:.2f} meV")
print(f"upper zero with level above, same sign: e0 - E_F = {moved[1]:.4f} meV")
print(f"upper zero with level above, opposite sign: e0 - E_F = {moved[-1]:.4f} meV")
print(f"level below, opposite sign: least T for |e0-E_F|<1 meV: {lost_min:.4f}")
print("all good")
```

Running it gives:

```
largest |T_chain - T_Fano|, 300 random cases: 1.0e-15
Gamma_L, Gamma_R: 0.20, 0.10 meV;  w: 0.20
Fermi energy above band bottom: 7.0 meV; chain J: 3.50 meV
V_L, V_R, W on the chain: 0.5916, 0.4183, 0.7000 meV
coupling symmetry alpha: 0.8889
background T_b: 0.1479;  G_b: 11.46 uS
conductance unit 2e^2/h: 77.481 uS
dressed width: 0.2885 meV;  e_r - e0: -0.0272 meV
Fano parameter q: 2.2627
zero at e0 - E_F: 0.3536 meV; chain T there: 4.4e-36
peak at e0 - E_F: -0.0365 meV
peak T: 0.9053;  peak G: 70.15 uS
profile, e0 - E_F = -1.00 meV: T = 0.2519, G = 19.52 uS
profile, e0 - E_F = -0.50 meV: T = 0.3608, G = 27.95 uS
profile, e0 - E_F = -0.20 meV: T = 0.6259, G = 48.50 uS
profile, e0 - E_F =  0.00 meV: T = 0.8584, G = 66.51 uS
profile, e0 - E_F =  0.20 meV: T = 0.0688, G = 5.33 uS
profile, e0 - E_F =  0.50 meV: T = 0.0130, G = 1.01 uS
profile, e0 - E_F =  1.00 meV: T = 0.0639, G = 4.95 uS
temperature: 100 mK;  kT: 0.00862 meV
curvature C at the zero: 1.1619 meV^-2
thermal floor T, integral: 2.891e-04
thermal floor T, quadratic formula: 2.839e-04
thermal floor G: 0.0224 uS
bias: 10 uV;  bias floor T: 9.685e-06
dephasing time: 1.0 ns;  gamma: 6.582e-04 meV
F_L, F_R: 0.1886, 0.0999 meV
dephasing floor T, chain with probe: 3.374e-04
dephasing floor T, first-order formula: 3.375e-04
stray field: 1.0 mT; loop area: 0.05 um^2
loop phase: 0.0760 rad;  minimum T: 8.366e-04
minimum T at loop phase pi/4: 0.0732
finite band, largest change of T within 1 meV of E_F: 0.0310
occupation per spin at zero, flat band: 0.1325; chain: 0.1215
charging energy U: 2.0 meV; mean-field shift U*n: 0.2649 meV
bare e0 - E_F at zero with charging: 0.0886 meV
U times level density at E_F (stable below 1): 0.721
second level spacing: 0.50 meV
upper zero with level above, same sign: e0 - E_F = 0.5366 meV
upper zero with level above, opposite sign: e0 - E_F = 0.2392 meV
level below, opposite sign: least T for |e0-E_F|<1 meV: 0.1760
all good
```
